# Unified drain current and saturation voltage of the BSIM formulation

## Question

A p-channel silicon MOSFET has channel length $L$, width $W$, gate capacitance per area $C_{ox}$, low-field hole mobility $\mu$ and saturation velocity $v_{sat}$.

- **(a)** State the premises and examine the two limits of the inversion-charge law. (4 marks)
- **(b)** Derive the drain current below saturation. (5 marks)
- **(c)** Derive the saturation voltage, and show that the result of (b) holds up to this voltage. (6 marks)
- **(d)** Find the saturation current and its limits for long and short channels. (4 marks)
- **(e)** Show that setting $dI/dV_{ds}=0$ does not give the saturation voltage. (3 marks)
- **(f)** Evaluate the results for a channel of length 90 nm. (4 marks)

## Solution to (a): premises

**Signs.** All terminal voltages and the current are written as positive magnitudes. The coordinate $y$ runs from the source, $y=0$, to the drain, $y=L$. The quantity $V(y)$ is the drop of the hole quasi-Fermi potential between the source and the point $y$. Hence

$$V(0)=0,\qquad V(L)=V_{ds}>0,\qquad E=\frac{dV}{dy}.$$

Here $E$ is the driving field. Holes move towards the drain when $E>0$, and $I$ is the magnitude of the current that they carry.

**Premise 1: charge.** The magnitude of the mobile charge per area is

$$Q(V)=C_{ox}V_g\left[1-\frac{A_bV}{V_g+2v_t}\right],\qquad v_t=\frac{k_BT}{q}.$$

The symbol $V_g$ stands for the effective gate overdrive $V_{gsteff}$. It is defined by the charge at the source, $Q(0)=C_{ox}V_g$, and is therefore positive both above and below threshold. The bulk-charge factor $A_b>0$ is constant along the channel. With the abbreviation

$$V_b=\frac{V_g+2v_t}{A_b}$$

the charge law becomes $Q=C_{ox}V_g(1-V/V_b)$. It gives zero charge at $V=V_b$.

**Premise 2: velocity.** The mean hole velocity follows

$$v(E)=\begin{cases}\dfrac{\mu E}{1+E/E_{sat}}, & E\le E_{sat},\\ v_{sat}, & E\ge E_{sat}.\end{cases}$$

Continuity at $E=E_{sat}$ requires $\mu E_{sat}/2=v_{sat}$, so that

$$E_{sat}=\frac{2v_{sat}}{\mu}.$$

The numerical factor is the value of the denominator of the first branch at $E=E_{sat}$.

**Premise 3: continuity.** The state is steady. There is no gate current, and no carriers are generated or lost in the channel. The current $I=WQv$ is then the same at every $y$.

**Premise 4: uniformity.** The quantities $\mu$, $C_{ox}$ and $W$ do not depend on $y$. Series resistance is left out, so that the whole of $V_{ds}$ drops along the channel.

**Limits of the charge law.** For $V_g\gg 2v_t$ at fixed $V$, the fraction $V_g/(V_g+2v_t)$ tends to 1, and

$$Q\to C_{ox}(V_g-A_bV).$$

This is the strong-inversion form, in which the charge falls linearly with the channel potential.

For $V_g\ll 2v_t$ the term $V_g$ drops out of the denominator, and

$$Q\to C_{ox}V_g\left(1-\frac{A_bV}{2v_t}\right).$$

The bracket is the first-order expansion of $\exp[-A_bV/(2v_t)]$ in $V$. The charge law thus joins a linear strong-inversion charge to a linearised exponential weak-inversion charge.

## Solution to (b): current below saturation

Let the field be at most $E_{sat}$ everywhere in the channel. Part (c) finds the drain voltages for which this is true. The first branch of the velocity law then applies for all $y$, and Premise 3 gives

$$I=WC_{ox}V_g\left(1-\frac{V}{V_b}\right)\frac{\mu E}{1+E/E_{sat}}.$$

Multiply by the denominator and insert $E=dV/dy$:

$$I\left(1+\frac{1}{E_{sat}}\frac{dV}{dy}\right)=\mu WC_{ox}V_g\left(1-\frac{V}{V_b}\right)\frac{dV}{dy}.$$

Both sides can be integrated over $y$ from 0 to $L$. On the left, $I$ is constant and comes out of the integral:

$$\int_0^L I\left(1+\frac{1}{E_{sat}}\frac{dV}{dy}\right)dy=I\left(L+\frac{V_{ds}}{E_{sat}}\right).$$

On the right, the substitution $dV=(dV/dy)\,dy$ changes the limits to 0 and $V_{ds}$:

$$\mu WC_{ox}V_g\int_0^{V_{ds}}\left(1-\frac{V}{V_b}\right)dV=\mu WC_{ox}V_g\left(V_{ds}-\frac{V_{ds}^2}{2V_b}\right).$$

Equate the two results, divide by $L+V_{ds}/E_{sat}$ and restore $V_b$:

$$\boxed{I=\mu C_{ox}\frac{W}{L}\,\frac{V_gV_{ds}\left[1-\dfrac{A_bV_{ds}}{2(V_g+2v_t)}\right]}{1+\dfrac{V_{ds}}{E_{sat}L}}}$$

The factor $\tfrac12$ in the bracket comes from integrating the linear charge law. The denominator contains the total voltage $V_{ds}$, because the integral of the field along the channel is $V_{ds}$, whatever the shape of the field.

**Weak inversion.** For $V_g\ll 2v_t$ the bracket becomes $1-A_bV_{ds}/(4v_t)$, which does not contain $V_g$. At fixed $V_{ds}$ the current is then proportional to $V_g$, and so to the source-end charge. If this charge depends exponentially on the gate voltage, the current does too.

## Solution to (c): saturation voltage

**Where the field is largest.** Solve the local current equation for the reciprocal field:

$$\frac1E=\frac{\mu WC_{ox}V_g}{I}\left(1-\frac{V}{V_b}\right)-\frac{1}{E_{sat}}.$$

The right side falls as $V$ rises. While it is positive, $E$ therefore increases from source to drain, and the field reaches $E_{sat}$ first at the drain. The saturation voltage $V_{dsat}$ is defined as the drain voltage at which $E(L)=E_{sat}$.

**Two expressions for one current.** At this voltage the holes at the drain move with $v_{sat}=\mu E_{sat}/2$. The local current at $y=L$ is

$$I=WC_{ox}V_g\left(1-\frac{V_{dsat}}{V_b}\right)\frac{\mu E_{sat}}{2}.$$

The integrated current from (b) must have the same value. Divide both by $\mu WC_{ox}V_g$:

$$\frac{V_{dsat}-V_{dsat}^2/(2V_b)}{L+V_{dsat}/E_{sat}}=\frac{E_{sat}}{2}\left(1-\frac{V_{dsat}}{V_b}\right).$$

Write $P=E_{sat}L$, which is a voltage. Multiplication by $2(L+V_{dsat}/E_{sat})$ gives

$$2V_{dsat}-\frac{V_{dsat}^2}{V_b}=\left(1-\frac{V_{dsat}}{V_b}\right)(P+V_{dsat}).$$

Expand the right side:

$$2V_{dsat}-\frac{V_{dsat}^2}{V_b}=P+V_{dsat}-\frac{PV_{dsat}}{V_b}-\frac{V_{dsat}^2}{V_b}.$$

The quadratic terms are equal and cancel. What remains is a linear equation,

$$V_{dsat}\left(1+\frac{P}{V_b}\right)=P,$$

with the single solution

$$V_{dsat}=\frac{PV_b}{P+V_b}.$$

Insert $P=E_{sat}L$ and $V_b=(V_g+2v_t)/A_b$, and multiply numerator and denominator by $A_b$:

$$\boxed{V_{dsat}=\frac{E_{sat}L\,(V_g+2v_t)}{A_bE_{sat}L+V_g+2v_t}}$$

Taking the reciprocal gives the equivalent form

$$\frac1{V_{dsat}}=\frac1{V_b}+\frac1{E_{sat}L}.$$

Both terms on the right are positive. Hence $V_{dsat}$ lies below $V_b$ and also below $E_{sat}L$. In particular, the mobile charge at the drain is still positive at the onset of saturation.

**Range of the current formula.** It remains to show that $E\le E_{sat}$ holds throughout the channel for every $V_{ds}\le V_{dsat}$. The field is largest at the drain, so the condition needs to be examined there. Insert the current from (b) into the expression for $1/E$. The condition $1/E(L)\ge1/E_{sat}$ becomes

$$\frac{(1-V_{ds}/V_b)(P+V_{ds})}{V_{ds}-V_{ds}^2/(2V_b)}\ge 2.$$

For $0<V_{ds}<2V_b$ the denominator is positive, and multiplication by it preserves the inequality. The difference between the two sides is then

$$\left(1-\frac{V_{ds}}{V_b}\right)(P+V_{ds})-2V_{ds}+\frac{V_{ds}^2}{V_b}=P-V_{ds}\left(1+\frac{P}{V_b}\right).$$

This is positive for $V_{ds}<V_{dsat}$, zero at $V_{dsat}$ and negative above it. The assumption made in (b) is therefore satisfied for $0<V_{ds}\le V_{dsat}$.

## Solution to (d): saturation current

**Premise 5: beyond saturation.** For $V_{ds}>V_{dsat}$ a region with $E\ge E_{sat}$ forms next to the drain. There $v=v_{sat}$, and current continuity requires the constant charge $Q=I/(Wv_{sat})$. The charge law of Premise 1, in contrast, falls as $V$ rises. It therefore cannot describe this region. The length of the region is set to zero in the present model, so that the part of the channel with $V\le V_{dsat}$ keeps the length $L$. The current then stays at its value for $V_{ds}=V_{dsat}$, called $I_{dsat}$.

From the solution for $V_{dsat}$,

$$1-\frac{V_{dsat}}{V_b}=1-\frac{P}{P+V_b}=\frac{V_b}{P+V_b}.$$

The local expression at the drain becomes

$$I_{dsat}=WC_{ox}V_gv_{sat}\,\frac{V_b}{E_{sat}L+V_b}.$$

Replace $v_{sat}$ by $\mu E_{sat}/2$ and multiply numerator and denominator by $L$. The factor $PV_b/(P+V_b)$ is $V_{dsat}$, and

$$\boxed{I_{dsat}=\frac12\,\mu C_{ox}\frac{W}{L}\,V_gV_{dsat}}$$

**Velocity at the source.** At $y=0$ the charge is $C_{ox}V_g$. Comparison of $I_{dsat}=WC_{ox}V_gv(0)$ with the first expression for $I_{dsat}$ gives

$$v(0)=v_{sat}\,\frac{V_b}{E_{sat}L+V_b}.$$

The holes enter the channel at less than $v_{sat}$ and reach $v_{sat}$ at the drain.

**Long channel.** For $E_{sat}L\gg V_b$,

$$V_{dsat}\to V_b,\qquad I_{dsat}\to\frac12\,\mu C_{ox}\frac WL\,V_gV_b.$$

Saturation then coincides with the vanishing of the mobile charge at the drain. If also $V_g\gg2v_t$, then $V_b\to V_g/A_b$, and the current follows the square law $\mu C_{ox}(W/L)V_g^2/(2A_b)$.

**Short channel.** For $E_{sat}L\ll V_b$,

$$V_{dsat}\to E_{sat}L,\qquad I_{dsat}\to WC_{ox}V_gv_{sat}.$$

The current no longer depends on $L$ and is proportional to $V_g$.

**Reduction by velocity saturation.** Division of $I_{dsat}$ by its long-channel expression, at the same $\mu$, $L$ and $V_g$, gives the ratio $V_{dsat}/V_b$. Velocity saturation thus lowers the saturation voltage and the saturation current by the same factor.

## Solution to (e): slope at the saturation voltage

Let $K=\mu C_{ox}(W/L)V_g$. The quotient rule applied to the current from (b) gives

$$\frac{dI}{dV_{ds}}=K\,\frac{1-\dfrac{V_{ds}}{V_b}-\dfrac{V_{ds}^2}{2V_bP}}{\left(1+V_{ds}/P\right)^2}.$$

At $V_{ds}=V_{dsat}=PV_b/(P+V_b)$ this equals

$$\left.\frac{dI}{dV_{ds}}\right|_{V_{dsat}}=\frac{KV_b}{2(P+2V_b)}>0.$$

The numerator of the derivative falls with $V_{ds}$ and is still positive at $V_{dsat}$. The current therefore rises over the whole range $0<V_{ds}\le V_{dsat}$. With Premise 5 the slope jumps from this positive value to zero at $V_{dsat}$.

The derivative vanishes at the positive root of $V_{ds}^2+2PV_{ds}-2PV_b=0$, which is

$$V_m=P\left(\sqrt{1+\frac{2V_b}{P}}-1\right)>V_{dsat}.$$

At $V_m$ the condition $dI/dV_{ds}=0$ is equivalent to $I=\mu WC_{ox}V_g(1-V_m/V_b)E_{sat}$. The expression for $1/E$ in (c) then gives $1/E(L)=0$. The maximum thus belongs to an infinite drain field and to the velocity $\mu E_{sat}=2v_{sat}$, which is the limit of the first branch continued beyond its range. It contradicts Premise 2, and the condition $E(L)=E_{sat}$ must be used instead.

## Solution to (f): numerical illustration

**Data.** The silicon pMOS device has $L$ = 90 nm, $\mu$ = 80 cm²/(V s) and $v_{sat}$ = 8 × 10⁶ cm/s, at a temperature of 300 K. The remaining parameters are assumed for a model device: width $W$ = 1000 nm, gate-dielectric thickness 2 nm with relative permittivity 4, effective overdrive $V_g$ = 0.6 V and bulk-charge factor $A_b$ = 1.2. The gate capacitance per area is that of a parallel-plate capacitor, $C_{ox}=\varepsilon_r\varepsilon_0/t_{ox}$.

**Step 1: voltages and field.** The thermal voltage is $v_t$ = 0.0259 V, so that

- $V_g+2v_t$ = 0.652 V and $V_b$ = 0.543 V;
- $E_{sat}=2v_{sat}/\mu$ = 2.00 × 10⁵ V/cm;
- $E_{sat}L$ = 1.80 V.

**Step 2: saturation voltage.** The boxed result of (c) gives $V_{dsat}$ = 0.417 V. This is 0.768 of the voltage $V_b$ at which the charge law reaches zero.

**Step 3: saturation current.** The source-end charge corresponds to a hole density of 6.63 × 10¹² cm⁻². The boxed result of (d) gives $I_{dsat}$ = 1.97 × 10⁻⁴ A. The current formula of (b), evaluated at $V_{dsat}$, gives 1.97 × 10⁻⁴ A, in agreement. The long-channel expression with the same parameters would give 2.56 × 10⁻⁴ A.

**Step 4: a point below saturation.** At $V_{ds}$ = 0.2 V, which is below $V_{dsat}$, the formula of (b) gives $I$ = 1.39 × 10⁻⁴ A.

**Step 5: velocity and slope.** At the onset of saturation the holes leave the source with $v(0)$ = 1.85 × 10⁶ cm/s and reach $v_{sat}$ at the drain. The zero of $dI/dV_{ds}$ lies at $V_m$ = 0.479 V, above $V_{dsat}$, as derived in (e).

For this model device the answers are therefore $V_{dsat}$ = 0.417 V and $I_{dsat}$ = 1.97 × 10⁻⁴ A.